# What Zero-Field Drude Infrared Spectra Determine, and What They Cannot: test program

```python
"""
Result under test: without a static magnetic field, the infrared spectra of a
Drude film fix n/m and tau (and eps_inf), but not n and m separately.

Symbols: n carrier density, m effective mass, tau scattering time,
eps_inf background permittivity, d film thickness, s substrate index,
wp2 = (hbar*omega_p)^2 in eV^2 with omega_p^2 = n e^2/(eps0 m),
gamma = hbar/tau in eV, R and T reflectance and transmittance.
Time factor exp(-i omega t); carriers have charge -e; B points along z.
Material parameters are rough values for donor-doped anatase TiO2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import least_squares, brentq
from scipy.special import expit

e, hbar, c, eps0, me = sc.e, sc.hbar, sc.c, sc.epsilon_0, sc.m_e
Z0 = 1 / (eps0 * c)

# ---------- inputs ----------
n, m, tau = 1e27, 0.5 * me, 6e-15
eps_inf, d, s = 6.0, 200e-9, 1.7
noise = 0.002
window = np.linspace(0.25, 1.0, 76)


def plasma_squared(density, mass):
    return hbar**2 * density / (eps0 * mass)      # eV^2, since e^2/e^2 cancels


def drude(energy, wp2, gamma, background):
    return background - wp2 / (energy**2 + 1j * energy * gamma)


def film(energy, eps, thickness):
    """Reflectance and transmittance at normal incidence from air."""
    index = np.sqrt(eps + 0j)
    delta = index * energy * e / (hbar * c) * thickness
    cosd, sind = np.cos(delta), np.sin(delta)
    incident = ((1 + s) * cosd - 1j * (index + s / index) * sind) / 2
    reflected = ((1 - s) * cosd - 1j * (s / index - index) * sind) / 2
    return abs(reflected / incident)**2, s / abs(incident)**2


def driven_conductivity(energy, density, mass, B=0.0):
    """sigma_xx and sigma_yx from time integration of Newton's law."""
    omega, field = energy * e / hbar, 1e5
    period = 2 * np.pi / omega
    start = period * np.ceil(35 * tau / period)
    times = start + period * np.arange(64) / 64

    def acceleration(t, v):
        ax = -(e / mass) * (field * np.cos(omega * t) + v[1] * B) - v[0] / tau
        ay = (e / mass) * v[0] * B - v[1] / tau
        return [ax, ay]

    run = solve_ivp(acceleration, (0, start + period), [0.0, 0.0],
                    method="DOP853", t_eval=times, rtol=1e-9, atol=1e-8,
                    max_step=period / 15)
    current = -density * e * run.y
    return 2 * np.mean(current * np.exp(1j * omega * times), axis=1) / field


wp2, gamma = plasma_squared(n, m), hbar / tau / e
sigma0 = n * e**2 * tau / m

# ---------- equal n/m: same zero-field response, different Hall response ----------
B_test = 10.0
pairs = [(0.5 * n, 0.5 * m), (n, m), (2 * n, 2 * m)]
pair_T, pair_hall, pair_sigma_yx = [], [], []
for density, mass in pairs:
    row = []
    for energy in (0.4, 0.8):
        sigma = driven_conductivity(energy, density, mass)[0]
        eps = eps_inf + 1j * sigma * hbar / (eps0 * energy * e)
        assert abs(eps / drude(energy, wp2, gamma, eps_inf) - 1) < 1e-5
        row.append(film(energy, eps, d)[1])
    pair_T.append(row)
    sxx, syx = driven_conductivity(0.4, density, mass, B_test)
    rho = np.linalg.inv(np.array([[sxx, -syx], [syx, sxx]]))
    assert abs(rho[0, 1] / (B_test / (density * e)) - 1) < 1e-4
    rho_long = mass / (density * e**2) * (1 / tau - 1j * 0.4 * e / hbar)
    assert abs(rho[0, 0] / rho_long - 1) < 1e-4
    pair_hall.append(rho[0, 1].real / B_test)
    pair_sigma_yx.append(abs(syx))
pair_T = np.array(pair_T)
spread_T = np.max(np.ptp(pair_T, axis=0))
assert spread_T < 1e-6
assert pair_sigma_yx[0] > 1.5 * pair_sigma_yx[1] > 2.25 * pair_sigma_yx[2]

# ---------- two-frequency inversion of permittivity from the driven motion ----------
Ea, Eb = 0.4, 0.8
eps_a, eps_b = [eps_inf + 1j * driven_conductivity(E, n, m)[0] * hbar
                / (eps0 * E * e) for E in (Ea, Eb)]
tau_inv = (hbar / e) * (eps_b.real - eps_a.real) / (Ea * eps_a.imag - Eb * eps_b.imag)
eps_inf_inv = eps_a.real + tau_inv * e / hbar * Ea * eps_a.imag
wp2_inv = (eps_inf_inv - eps_a.real) * (Ea**2 + (hbar / tau_inv / e)**2)
ratio_inv = eps0 * wp2_inv / hbar**2
assert abs(tau_inv / tau - 1) < 1e-4
assert abs(eps_inf_inv / eps_inf - 1) < 1e-4
assert abs(ratio_inv / (n / m) - 1) < 1e-4

# ---------- degenerate parabolic band: Fermi-surface weight equals n/m ----------
kT = sc.k * 300 / e
fermi = hbar**2 * (3 * np.pi**2 * n)**(2 / 3) / (2 * m) / e
prefactor = (2 * m)**1.5 / (2 * np.pi**2 * hbar**3) * e**1.5
top = fermi + 40 * kT


def occupation(E, mu):
    return expit((mu - E) / kT)


def band_density(mu):
    return prefactor * quad(lambda E: np.sqrt(E) * occupation(E, mu),
                            0, top, points=[mu], limit=200)[0]


mu = brentq(lambda x: band_density(x) / n - 1, 0.5 * fermi, 1.2 * fermi)
surface = prefactor * quad(
    lambda E: (2 * E / (3 * m)) * np.sqrt(E) * occupation(E, mu)
    * (1 - occupation(E, mu)) / kT, 0, top, points=[mu], limit=200)[0]
assert abs(surface / (n / m) - 1) < 1e-5

# ---------- film formulas against integration of the wave equation ----------
for energy in (0.3, 0.7, 1.0):
    eps = drude(energy, wp2, gamma, eps_inf)
    phase = energy * e / (hbar * c) * d
    wave = solve_ivp(lambda z, y: [y[1], -phase**2 * eps * y[0]], (1, 0),
                     [1 + 0j, 1j * phase * s], method="DOP853",
                     rtol=1e-10, atol=1e-12).y[:, -1]
    forward = (wave[0] + wave[1] / (1j * phase)) / 2
    backward = (wave[0] - wave[1] / (1j * phase)) / 2
    R, T = film(energy, eps, d)
    assert abs(R - abs(backward / forward)**2) < 1e-7
    assert abs(T - s / abs(forward)**2) < 1e-7

# ---------- low- and high-frequency limits of the transmittance ----------
T_static = film(1e-7, drude(1e-7, wp2, gamma, eps_inf), d)[1]
sigma0_limit = (np.sqrt(4 * s / T_static) - 1 - s) / (Z0 * d)
assert abs(sigma0_limit / sigma0 - 1) < 1e-4
delta = (5000 + 0.25) * np.pi
E_high = delta / (np.sqrt(eps_inf) * d) * hbar * c / e
contrast = (eps_inf - 1) * (eps_inf - s**2) / eps_inf
bottom = (1 + s)**2 + contrast * np.sin(delta)**2
slope = -4 * s * contrast * np.sin(2 * delta) / bottom**2
shift = (film(E_high, drude(E_high, wp2, gamma, eps_inf), d)[1]
         - 4 * s / bottom) / slope
wp2_limit = -shift * 2 * np.sqrt(eps_inf) * E_high * (hbar * c / e) / d
assert abs(wp2_limit / wp2 - 1) < 1e-3


# ---------- fits: parameters are ln wp2, ln gamma, ln eps_inf ----------
def spectrum(x, energies=window, thickness=d, only_T=False):
    R, T = film(energies, drude(energies, *np.exp(x)), thickness)
    return T if only_T else np.concatenate([R, T])


truth = np.log([wp2, gamma, eps_inf])


def fit(data, start=truth, **options):
    return least_squares(lambda x: spectrum(x, **options) - data, start,
                         xtol=1e-12, ftol=1e-12, gtol=1e-12, max_nfev=200)


clean_T = spectrum(truth, only_T=True)
perfect = []
for fw in (0.6, 1.5):
    for fg in (0.5, 2.0):
        for background in (4.0, 9.0):
            guess = np.log([fw * wp2, fg * gamma, background])
            result = fit(clean_T, guess, only_T=True)
            if result.cost < 1e-16:
                perfect.append(result.x)
assert len(perfect) >= 2
assert np.max(abs(np.array(perfect) - truth)) < 1e-4


def standard_error(energies, free, combination):
    """Error of a combination of log-parameters for the stated noise."""
    columns = []
    for k in free:
        step = np.zeros(3)
        step[k] = 1e-4
        columns.append((spectrum(truth + step, energies)
                        - spectrum(truth - step, energies)) / 2e-4)
    upper = np.linalg.qr(np.array(columns).T)[1]
    return noise * np.linalg.norm(np.linalg.solve(upper.T, combination))


err_ratio = standard_error(window, (0, 1, 2), [1, 0, 0])
err_tau = standard_error(window, (0, 1, 2), [0, 1, 0])
rng = np.random.default_rng(7)
clean = spectrum(truth)
trials = np.array([fit(clean + noise * rng.standard_normal(clean.size)).x
                   for _ in range(200)])
scatter = trials.std(axis=0, ddof=1)
assert abs(scatter[0] / err_ratio - 1) < 0.2   # 200 trials: about 5 % sampling error
assert abs(scatter[1] / err_tau - 1) < 0.2

far = np.linspace(0.005, 0.010, 76)             # eps_inf held fixed here
far_ratio = standard_error(far, (0, 1), [1, 0])
far_sigma0 = standard_error(far, (0, 1), [1, -1])
assert far_ratio > 10 * far_sigma0

# ---------- size of neglected effects: richer film fitted with plain Drude ----------
base = drude(window, wp2, gamma, eps_inf)
strength, E_TO, width = 40.0, 0.033, 0.003
phonon = base + strength * E_TO**2 / (E_TO**2 - window**2 - 1j * window * width)
E_gap = 5.0
interband = base + (eps_inf - 1) * window**2 / (E_gap**2 - window**2)
t_mem = 0.3e-15
memory = drude(window, wp2, gamma / (1 - 1j * window * e * t_mem / hbar), eps_inf)


def bias(eps, **options):
    x = fit(np.concatenate(film(window, eps, d)), **options).x - truth
    return 100 * (np.exp(x[0]) - 1), 100 * (np.exp(-x[1]) - 1)


biases = {"phonon tail": bias(phonon), "interband dispersion": bias(interband),
          "friction memory": bias(memory),
          "thickness taken 2 % too large": bias(base, thickness=1.02 * d)}
mass_ratio = 10.0
grain_factor = (2 + 1 / mass_ratio) / 3
fermi_aniso = fermi / mass_ratio**(1 / 3)
free_path = hbar * (3 * np.pi**2 * n)**(1 / 3) / m * tau

# ---------- printed numbers ----------
print(f"density n = {n*1e-6:.2e} cm^-3; mass m = {m/me:.2f} m_e")
print(f"tau = {tau*1e15:.2f} fs; eps_inf = {eps_inf:.2f}; d = {d*1e9:.0f} nm; s = {s:.2f}")
print(f"n/m = {n/m*me*1e-6:.3e} cm^-3 per m_e = {n/m:.4e} m^-3 kg^-1")
print(f"hbar*omega_p = {np.sqrt(wp2):.4f} eV; hbar/tau = {gamma:.4f} eV")
print(f"energy where eps1 = 0: {np.sqrt(wp2/eps_inf-gamma**2):.4f} eV")
print(f"dc conductivity = {sigma0*1e-2:.1f} S/cm")
print(f"omega*tau at window ends = {window[0]/gamma:.2f}, {window[-1]/gamma:.2f}")
print("Pairs with equal n/m: n (cm^-3), m (m_e), mobility (cm2/Vs),")
print("  T at 0.4 eV, T at 0.8 eV, Hall resistivity at 1 T (uOhm cm)")
for (density, mass), row, hall in zip(pairs, pair_T, pair_hall):
    print(f"  {density*1e-6:.1e} {mass/me:.2f} {e*tau/mass*1e4:.2f}"
          f" {row[0]:.5f} {row[1]:.5f} {hall*1e8:.4f}")
print(f"largest T difference between pairs = {spread_T:.1e}")
print(f"Hall angle tangent at 1 T, middle pair = {e*tau/m:.5f}")
print("Film spectrum: energy (eV), eps1, eps2, R, T")
for E in (0.25, 0.4, 0.6, 0.8, 1.0):
    eps = drude(E, wp2, gamma, eps_inf)
    R, T = film(E, eps, d)
    print(f"  {E:.2f} {eps.real:.4f} {eps.imag:.4f} {R:.4f} {T:.4f}")
print("Two-energy inversion: energy (eV), eps1, energy*eps2 (eV)")
for E, eps in ((Ea, eps_a), (Eb, eps_b)):
    print(f"  {E:.2f} {eps.real:.5f} {E*eps.imag:.5f}")
print(f"  tau = {tau_inv*1e15:.4f} fs; eps_inf = {eps_inf_inv:.4f}")
print(f"  wp2 = {wp2_inv:.4f} eV^2; n/m = {ratio_inv*me*1e-6:.4e} cm^-3 per m_e")
print(f"T at zero frequency = {T_static:.5f}; sigma0 from it = {sigma0_limit*1e-2:.1f} S/cm")
print(f"wp2 from fringe shift at high frequency = {wp2_limit:.4f} eV^2")
print(f"T-only fits: {len(perfect)} of 8 starts reach zero residual, all at one point")
print(f"noise in R and T = {noise:.3f}; points = {window.size} from 0.25 to 1.0 eV")
print(f"standard error of n/m = {100*err_ratio:.3f} %, of tau = {100*err_tau:.3f} %")
print(f"scatter of 200 noisy fits: {100*scatter[0]:.3f} %, {100*scatter[1]:.3f} %")
print(f"window 5-10 meV, eps_inf fixed: linear error of n/m = {100*far_ratio:.1f} %,")
print(f"  of n*tau/m = {100*far_sigma0:.3f} %")
print("Neglected effects, plain Drude fit: bias of n/m (%), bias of tau (%)")
for name, (b_ratio, b_tau) in biases.items():
    print(f"  {name}: {b_ratio:+.2f}, {b_tau:+.2f}")
print(f"  phonon: strength {strength:.0f}, energy {E_TO:.3f} eV, width {width:.3f} eV")
print(f"  interband energy {E_gap:.1f} eV; memory time {t_mem*1e15:.1f} fs")
print(f"mass ratio of axes {mass_ratio:.0f}: random-grain mean 1/m falls to {grain_factor:.3f}")
print(f"Fermi energy = {fermi:.3f} eV isotropic, {fermi_aniso:.3f} eV anisotropic")
print(f"kT at 300 K = {kT:.4f} eV; mean free path = {free_path*1e9:.2f} nm")
print("finished without a failed check")
```

Running it gives:

```
density n = 1.00e+21 cm^-3; mass m = 0.50 m_e
tau = 6.00 fs; eps_inf = 6.00; d = 200 nm; s = 1.70
n/m = 2.000e+21 cm^-3 per m_e = 2.1955e+57 m^-3 kg^-1
hbar*omega_p = 1.6606 eV; hbar/tau = 0.1097 eV
energy where eps1 = 0: 0.6690 eV
dc conductivity = 3381.5 S/cm
omega*tau at window ends = 2.28, 9.12
Pairs with equal n/m: n (cm^-3), m (m_e), mobility (cm2/Vs),
  T at 0.4 eV, T at 0.8 eV, Hall resistivity at 1 T (uOhm cm)
  5.0e+20 0.25 42.21 0.09507 0.69892 1.2483
  1.0e+21 0.50 21.11 0.09507 0.69892 0.6242
  2.0e+21 1.00 10.55 0.09507 0.69892 0.3121
largest T difference between pairs = 0.0e+00
Hall angle tangent at 1 T, middle pair = 0.00211
Film spectrum: energy (eV), eps1, eps2, R, T
  0.25 -30.9988 16.2353 0.8014 0.0311
  0.40 -10.0298 4.3963 0.6949 0.0951
  0.60 -1.4124 1.3553 0.3615 0.3509
  0.80 1.7706 0.5800 0.0548 0.6989
  1.00 3.2751 0.2989 0.0939 0.7700
Two-energy inversion: energy (eV), eps1, energy*eps2 (eV)
  0.40 -10.02983 1.75850
  0.80 1.77065 0.46397
  tau = 6.0000 fs; eps_inf = 6.0000
  wp2 = 2.7577 eV^2; n/m = 2.0000e+21 cm^-3 per m_e
T at zero frequency = 0.00856; sigma0 from it = 3381.5 S/cm
wp2 from fringe shift at high frequency = 2.7578 eV^2
T-only fits: 6 of 8 starts reach zero residual, all at one point
noise in R and T = 0.002; points = 76 from 0.25 to 1.0 eV
standard error of n/m = 0.096 %, of tau = 0.145 %
scatter of 200 noisy fits: 0.101 %, 0.148 %
window 5-10 meV, eps_inf fixed: linear error of n/m = 499.4 %,
  of n*tau/m = 0.315 %
Neglected effects, plain Drude fit: bias of n/m (%), bias of tau (%)
  phonon tail: +1.51, +1.53
  interband dispersion: +1.20, +0.59
  friction memory: +2.80, +4.82
  thickness taken 2 % too large: -1.74, +0.04
  phonon: strength 40, energy 0.033 eV, width 0.003 eV
  interband energy 5.0 eV; memory time 0.3 fs
mass ratio of axes 10: random-grain mean 1/m falls to 0.700
Fermi energy = 0.729 eV isotropic, 0.339 eV anisotropic
kT at 300 K = 0.0259 eV; mean free path = 4.30 nm
finished without a failed check
```
